## Appendix: Smallest pitch imaged with a disc source

**Problem.** An i-line stepper has wavelength $\lambda$ = 365 nm, numerical aperture NA = 0.57 and a uniform disc source of radius $\sigma$ = 0.6 in units of the pupil radius. It images a binary grating of equal lines and spaces, whose pitch $p$ is given at wafer scale. Find

(a) the pitch below which the image is unmodulated;

(b) the contrast $M=(I_{\max}-I_{\min})/(I_{\max}+I_{\min})$ at $p_1$ = 380 nm and $p_2$ = 500 nm;

(c) the smallest printable pitch for a model resist assumed to need $M\ge$ 0.5.

Take scalar fields, a thin infinite mask, mutually incoherent source points, $0<\sigma\le1$, and an aberration-free, uniformly transmitting circular pupil at best focus.

**Solution.**

*(a) Cutoff.* With a space centred at $x=0$, the mask transmission has Fourier coefficients

$$c_n=\frac1p\int_{-p/4}^{p/4}e^{-2\pi i n x/p}\,dx,\qquad c_0=\frac12,\quad c_{\pm1}=\frac1\pi .$$

Measure spatial frequencies in units of $\mathrm{NA}/\lambda$. A source point $\mathbf s$, with $|\mathbf s|\le\sigma$, sends order $n$ to the pupil position $\mathbf s+nq\hat{\mathbf x}$, where

$$q=\frac{\lambda}{p\,\mathrm{NA}} .$$

The order passes if $|\mathbf s+nq\hat{\mathbf x}|\le1$. The image, normalised to a clear mask, is the source average of $\left|\sum_n c_ne^{2\pi inx/p}\right|^2$, summed over the passing orders.

Since $\sigma\le1$, the zeroth order passes for every source point. Alone it gives uniform intensity, so modulation needs another order. For $n\ne0$,

$$|\mathbf s+nq\hat{\mathbf x}|\ge q-\sigma ,$$

with equality for $n=1$ and $\mathbf s=-\sigma\hat{\mathbf x}$ when $q\ge\sigma$. A nonzero source area therefore supplies another order only if $q<1+\sigma$, that is,

$$\boxed{p>p_{\min}=\frac{\lambda}{\mathrm{NA}\,(1+\sigma)}}$$

Here

$$p_{\min}=\frac{365\ \text{nm}}{0.57\times1.6}=400\ \text{nm}.$$

The cutoff runs from $\lambda/\mathrm{NA}$ = 640 nm in the coherent limit $\sigma\to0$ to $\lambda/(2\,\mathrm{NA})$ = 320 nm at $\sigma=1$.

*(b) Contrast.* Because $p_1<p_{\min}$, the first grating gives $M=0$.

The second has $q$ = 1.28, within the range $1<q<1+\sigma$. In this range orders with $|n|\ge2$ are blocked, since $2q-\sigma>1$. The two first orders cannot pass together, since

$$|\mathbf s+q\hat{\mathbf x}|^2+|\mathbf s-q\hat{\mathbf x}|^2=2|\mathbf s|^2+2q^2>2 .$$

A fraction $\eta$ of the source thus passes orders $0$ and $+1$, an equal fraction passes $0$ and $-1$, and the rest passes the zeroth order alone. Adding the intensities,

$$I(x)=(1-2\eta)c_0^2+2\eta\left|c_0+c_1e^{2\pi ix/p}\right|^2=\frac14+\frac{2\eta}{\pi^2}+\frac{2\eta}{\pi}\cos\frac{2\pi x}{p},$$

so that

$$M=\frac{8\pi\eta}{\pi^2+8\eta}.$$

The fraction $\eta$ is the overlap of the source disc with a unit disc centred at $-q\hat{\mathbf x}$, divided by $\pi\sigma^2$. Let the common chord subtend half-angles $\alpha$ at the source centre and $\beta$ at the other centre. The overlap equals two sectors minus the kite formed by the centres and the chord ends:

$$\eta=\frac{\sigma^2\alpha+\beta-q\sigma\sin\alpha}{\pi\sigma^2},$$

where the law of cosines gives

$$\cos\alpha=\frac{q^2+\sigma^2-1}{2q\sigma},\qquad\cos\beta=\frac{q^2+1-\sigma^2}{2q}.$$

At $p_2$, $\alpha$ = 0.862 rad and $\beta$ = 0.473 rad, so $\eta$ = 0.177 and **$M$ = 0.394**.

*(c) Printable pitch.* The overlap shrinks as $q$ grows, and $M$ increases with $\eta$, so the contrast rises with pitch throughout the range $1<q<1+\sigma$. The required contrast is reached at

$$\eta=\frac{\pi^2M}{8(\pi-M)}=0.234.$$

Solving the overlap formula numerically gives $q$ = 1.21, inside that range. The model resist therefore prints pitches down to

$$p=\frac{\lambda}{q\,\mathrm{NA}}=528\ \text{nm},$$

which is 1.32 times the optical cutoff.